\section*{Circular Transmission-Line Contacts and Their Large-Radius Logarithmic Law}

\section{The question at the contact edge}

Two metal pads lie on a thin conducting semiconductor layer. A measured resistance between them contains the layer in the gap and the two metal--semiconductor interfaces. The interface part cannot in general be found by dividing a contact resistivity by the pad area, because current need not use the whole pad: it can leave the metal near the edge or travel further under it. A circular layout, with a disc inside a surrounding metal field, removes current flow around the ends of the pads, but makes the current spread radially. How does its resistance depend on the radii?

Let $\rho_c$ be the contact resistivity, with unit $\Omega\,\mathrm{cm^2}$, so that a voltage $\phi$ across the interface drives a current density $\phi/\rho_c$. The sheet resistance is $R_s$ in the gap and $R_k$ under metal. I assume steady current, a linear interface, metal at uniform potential, and a layer thin enough to be described by one potential $V$ at each lateral position. Practical electrical units are used throughout.

\section{Simple case: a straight edge}

Consider a pad of width $w$, with $s$ the distance inward from its edge. Let $\phi(s)$ be the voltage between metal and layer, and $I(s)$ the current in the layer towards the gap. Current is collected from the metal at every $s$, so $I$ grows towards the edge. Charge balance and Ohm's law give
\begin{equation}
\frac{dI}{ds}=-\frac{w\phi}{\rho_c},\qquad
I=-\frac{w}{R_k}\frac{d\phi}{ds}.
\end{equation}
Substituting the second relation into the first,
\begin{equation}
\frac{d^2\phi}{ds^2}=\frac{\phi}{L^2},\qquad
L=\sqrt{\frac{\rho_c}{R_k}}.
\end{equation}
The transfer length $L$ sets the depth of penetration. For a long pad, boundedness selects $\phi=Ae^{-s/L}$. Then $I(0)=wA/(R_kL)$, and the contact resistance is $\phi(0)/I(0)=R_kL/w$. Two such edges separated by a gap $d$ give
\begin{equation}
R_{\rm strip}=\frac{R_sd+2R_kL}{w}.
\label{eq:strip}
\end{equation}

If the pad ends at $s=W$, no current crosses that end and $\phi\propto\cosh[(W-s)/L]$. The contact resistance becomes $(R_kL/w)\coth(W/L)$. Since $\coth y=1+2e^{-2y}+\cdots$, the relative change from a long pad is about $2e^{-2W/L}$. In the opposite limit, $W\ll L$, $\coth(W/L)\to L/W$ and the resistance becomes $\rho_c/(wW)$: the entire pad then conducts uniformly.

\section{Generalization to a disc and a surrounding metal}

The inner metal now occupies $r<r_1$ and the outer metal $r>r_2$, with the latter many transfer lengths wide. Take current positive outward. The sheet current through a circle is
\begin{equation}
I(r)=-\frac{2\pi r}{R_{\rm sheet}}\frac{dV}{dr}.
\label{eq:ohm}
\end{equation}
No current enters in the gap, so $I$ is constant there and
\begin{equation}
V(r_1)-V(r_2)=\frac{R_sI}{2\pi}\int_{r_1}^{r_2}\frac{dr}{r}
=\frac{R_sI}{2\pi}\ln\frac{r_2}{r_1}.
\end{equation}
The logarithm comes from the growing circumference available to a fixed current.

Under the disc, at metal potential $V_i$, define $\phi=V_i-V$. A ring of area $2\pi r\,dr$ supplies current to the layer:
\begin{equation}
\frac{dI}{dr}=\frac{2\pi r\phi}{\rho_c},\qquad
I=\frac{2\pi r}{R_k}\frac{d\phi}{dr}.
\end{equation}
Eliminating $I$ gives
\begin{equation}
\frac1r\frac{d}{dr}\left(r\frac{d\phi}{dr}\right)=\frac{\phi}{L^2}.
\label{eq:bessel}
\end{equation}
With $x=r/L$ this is the modified Bessel equation of order zero. Its solution regular at $x=0$ is $I_0(x)$, with $I_0'=I_1$. The other solution is
\begin{equation}
K_0(x)=\int_0^\infty e^{-x\cosh t}\,dt,\qquad
K_1(x)=-K_0'(x)=\int_0^\infty\cosh t\,e^{-x\cosh t}\,dt.
\label{eq:kint}
\end{equation}
To verify that $K_0$ is a solution, differentiate under the integral:
\begin{align}
K_0''+\frac{K_0'}x-K_0
&=\int_0^\infty\left(\sinh^2t-\frac{\cosh t}{x}\right)e^{-x\cosh t}dt\nonumber\\
&=-\frac1x\Bigl[\sinh t\,e^{-x\cosh t}\Bigr]_0^\infty=0.
\end{align}
It diverges at the origin, so the disc requires $\phi=AI_0(r/L)$. At its edge
\begin{equation}
I(r_1)=\frac{2\pi r_1A}{R_kL}I_1(r_1/L),\qquad
\frac{\phi(r_1)}{I(r_1)}=\frac{R_kL}{2\pi r_1}
\frac{I_0(r_1/L)}{I_1(r_1/L)}.
\label{eq:inner}
\end{equation}

Under the outer metal, at potential $V_o$, define $\phi=V-V_o$. Current now leaves the layer:
\begin{equation}
\frac{dI}{dr}=-\frac{2\pi r\phi}{\rho_c},\qquad
I=-\frac{2\pi r}{R_k}\frac{d\phi}{dr}.
\end{equation}
The two minus signs cancel and equation (\ref{eq:bessel}) returns. Since $I_0$ grows without bound, a wide outer metal selects $\phi=BK_0(r/L)$. Using $K_0'=-K_1$, the current at $r_2$ is $2\pi r_2BK_1(r_2/L)/(R_kL)$.

Potential and current are continuous at both edges. The same $I$ therefore passes through all three parts, and their voltage drops add:
\begin{equation}
R=\frac1{2\pi}\left[
R_s\ln\frac{r_2}{r_1}
+\frac{R_kL}{r_1}\frac{I_0(r_1/L)}{I_1(r_1/L)}
+\frac{R_kL}{r_2}\frac{K_0(r_2/L)}{K_1(r_2/L)}
\right].
\label{eq:exact}
\end{equation}

\subsection*{Limit test: a very small disc}

For $x\ll1$, $I_0\to1$ and $I_1\to x/2$, so $I_0/I_1\to2/x$. The inner term becomes
\begin{equation}
\frac{R_kL}{2\pi r_1}\frac{2L}{r_1}
=\frac{R_kL^2}{\pi r_1^2}=\frac{\rho_c}{\pi r_1^2}.
\end{equation}
This is the interface resistance of a uniformly conducting disc, the circular counterpart of the short pad.

\section{Large radii, with a controlled error}

When the radii greatly exceed $L$, current transfer occupies a narrow rim and each edge should look straight. To establish how quickly this happens, define $u=I_0/I_1$ and $v=K_0/K_1$. The Bessel equation gives $I_1'=I_0-I_1/x$ and $K_1'=-K_0-K_1/x$. The quotient rule then yields
\begin{equation}
u'=1-u^2+\frac ux,\qquad
v'=-1+v^2+\frac vx.
\label{eq:riccati}
\end{equation}

\subsection*{Bounds for the disc}

Try $U_a=1+1/(2x)+a/x^2$. Inserting it into the first equation leaves the residual
\begin{equation}
1-U_a^2+\frac{U_a}{x}-U_a'
=\frac{3/4-2a}{x^2}+\frac{2a}{x^3}-\frac{a^2}{x^4}\equiv g_a.
\end{equation}
For $\delta=u-U_a$, subtraction gives
\begin{equation}
\delta'=-\left(u+U_a-\frac1x\right)\delta+g_a.
\label{eq:delta}
\end{equation}
Multiply by the positive integrating factor that removes the term in $\delta$. The derivative of the resulting product has the sign of $g_a$.

For $a=0$, $g_0=3/(4x^2)>0$. Near the origin $u\approx2/x$ exceeds $U_0$, so $\delta$ starts positive and stays positive. For $a=7/8$,
\begin{equation}
g_{7/8}=-\frac1{x^2}\left(1-\frac7{8x}\right)^2\le0.
\end{equation}
Near the origin $U_{7/8}$ exceeds $u$, so $\delta$ starts negative and stays negative. Hence, for every $x>0$,
\begin{equation}
1+\frac1{2x}<u<1+\frac1{2x}+\frac7{8x^2}.
\label{eq:ub}
\end{equation}

\subsection*{Bounds for the outer metal}

The integrals in equation (\ref{eq:kint}) show that $0<v<1$. Let $V_b=1-1/(2x)+b/x^2$ and now $\delta=v-V_b$. Substitution gives
\begin{equation}
\delta'=\left(v+V_b+\frac1x\right)\delta+h_b,\quad
h_b=\frac{2b-3/4}{x^2}+\frac{2b}{x^3}+\frac{b^2}{x^4}.
\end{equation}
For $b=0$, $h_b<0$. If $\delta$ were zero or negative at some point, the integrating-factor argument would keep it negative at all larger $x$. Once $x\ge1$, $V_0\ge1/2$, so $\delta'<\delta/2$ and $\delta$ would run exponentially to $-\infty$. That is impossible because $v$ and $V_0$ are bounded there. Thus $v>V_0$.

For $b=3/8$, $h_b>0$. A zero or positive $\delta$ would likewise grow exponentially to $+\infty$, again contradicting boundedness. Therefore
\begin{equation}
1-\frac1{2x}<v<1-\frac1{2x}+\frac3{8x^2}.
\label{eq:vb}
\end{equation}

\subsection*{The logarithmic law}

Keep the leading value, one, of both ratios and set $R_k=R_s$:
\begin{equation}
R_{\rm large}=\frac{R_s}{2\pi}\left[
\ln\frac{r_2}{r_1}+L\left(\frac1{r_1}+\frac1{r_2}\right)
\right].
\label{eq:large}
\end{equation}
Inserting (\ref{eq:ub}) and (\ref{eq:vb}) into (\ref{eq:exact}) gives
\begin{equation}
R-R_{\rm large}=\frac{R_s}{2\pi}\left[
\frac{L^2}{2}\left(\frac1{r_1^2}-\frac1{r_2^2}\right)+\eta\right],
\quad
0<\eta<\frac{7L^3}{8r_1^3}+\frac{3L^3}{8r_2^3}.
\label{eq:error}
\end{equation}
As $r_2>r_1$, the approximation is low. The two curvature corrections have opposite signs: the disc rim has less metal behind it than a straight edge, while the outer rim has more. Factoring the difference of squares, the second-order term relative to the contact part of (\ref{eq:large}) is
\begin{equation}
\frac{L}{2}\left(\frac1{r_1}-\frac1{r_2}\right)
=\frac{L(r_2-r_1)}{2r_1r_2}.
\end{equation}

A narrow gap supplies another limit. With $d=r_2-r_1\ll r_1$, $\ln(1+d/r_1)\to d/r_1$ and $1/r_2\to1/r_1$. Equation (\ref{eq:large}) becomes (\ref{eq:strip}) with $R_k=R_s$ and $w=2\pi r_1$.

The condition $r_1\gg L$ matters. For $r_1=2$, $r_2=3$ and $L=3\,\mu$m, with $R_s=100$ and $R_k=50\,\Omega$ per square, equation (\ref{eq:exact}) gives $49.8\,\Omega$. Replacing both Bessel ratios by one gives only $26.3\,\Omega$. A network of concentric resistors, built from local Ohm's law and charge balance, also gives $49.8\,\Omega$.

\section{A contact on doped gallium nitride}

Take rough values for an annealed contact on heavily doped n-type GaN at 300 K: electron density $n=5\times10^{18}\,\mathrm{cm^{-3}}$, mobility $\mu=200\,\mathrm{cm^2/Vs}$, thickness $t=0.5\,\mu$m and $\rho_c=10^{-5}\,\Omega\,\mathrm{cm^2}$. With $R_k=R_s$,
\begin{align}
\rho&=\frac1{en\mu}=6.24\times10^{-3}\,\Omega\,\mathrm{cm},\\
R_s&=\frac\rho t=124.8\,\Omega\text{ per square},\qquad
L=\sqrt{\frac{\rho_c}{R_s}}=2.83\,\mu\mathrm m.
\end{align}
For $r_1=50$ and $r_2=60\,\mu$m, the Bessel ratios are $1.0296$ and $0.9772$. Equation (\ref{eq:exact}) becomes
\begin{equation}
R=3.622+1.158+0.916=5.696\,\Omega.
\end{equation}
The resistor network gives the same value to these digits. Equation (\ref{eq:large}) gives
\begin{equation}
R_{\rm large}=\frac{124.83}{2\pi}\left[\ln1.2+2.8304\left(\frac1{50}+\frac1{60}\right)\right]
=5.684\,\Omega.
\end{equation}
The difference is $0.0119\,\Omega$, or 0.2\% of the total. Its second-order part is $0.0097\,\Omega$, and (\ref{eq:error}) allows at most $0.0039\,\Omega$ more. The straight-strip formula, with $w=2\pi r_1$, gives $6.22\,\Omega$.

From (\ref{eq:inner}), the current at radius $r$ under the disc is proportional to $rI_1(r/L)$. The share entering within $L$ of the edge is 64\%, close to the straight-edge value $1-e^{-1}$, or 63\%.

\section{From resistance back to contact resistivity}

With $r_1$ fixed and several values of $r_2$, fit
\begin{equation}
R=a\ln\frac{r_2}{r_1}+b\left(\frac1{r_1}+\frac1{r_2}\right).
\end{equation}
At large radii $a=R_s/2\pi$ and $b=R_kL/2\pi$. The inferred length is $b/a=(R_k/R_s)L$, and the contact resistivity inferred by assuming equal sheets is
\begin{equation}
R_s\left(\frac ba\right)^2=\frac{R_k^2L^2}{R_s}
=\rho_c\frac{R_k}{R_s}.
\label{eq:bias}
\end{equation}
Thus, at this leading order in $L/r_1$ and $L/r_2$, the fit alone does not separate $\rho_c$ from a changed sheet resistance under metal.

Ideal resistances from (\ref{eq:exact}), for gaps of 5, 10, 20, 30 and 40 $\mu$m, return $1.003\times10^{-5}\,\Omega\,\mathrm{cm^2}$. A straight line in $d$ instead returns $2.57\times10^{-5}$. The reason follows from (\ref{eq:large}): its second derivative with respect to $r_2$ is proportional to $-1/r_2^2+2L/r_2^3$, which is negative for $r_2>2L$. A line fitted to such a concave curve extrapolates too high at $d=0$, and its slope is below $R_s/(2\pi r_1)$. Both errors raise the inferred $L$ and $\rho_c$.

\section{What the real contact changes}

The numbers above describe the model, not a measured device. Annealing can alter the semiconductor under the metal, which breaks $R_k=R_s$. With $R_k=R_s/2$ and $\rho_c$ held fixed, the fit returns 0.50 of the true $\rho_c$, as (\ref{eq:bias}) predicts. Among the departures from the model examined in this section, this one changes the fitted value most, though the factor of two is an assumed change. Depletion alone is milder. For a rough barrier of 0.5 V and relative permittivity 9.5, integrating the field of a uniformly charged layer gives a depletion width $\sqrt{2\varepsilon V_b/(en)}=10$ nm, with $V_b$ the barrier voltage and $\varepsilon$ the permittivity. If the bare gap is not depleted, the thinner conducting layer under metal has $R_k/R_s=1.02$, and the fit gives $1.02\times10^{-5}\,\Omega\,\mathrm{cm^2}$. The barrier is chosen only to size this effect; it is not derived from the assumed $\rho_c$.

The layer also has depth. If current density $J$ enters its top and is removed sideways evenly over the thickness, the vertical current density is $J(1-z/t)$. The potential drop from the top is $\rho J[z-z^2/(2t)]$, whose average over depth is $\rho Jt/3$. Vertical flow therefore acts approximately as $\rho_c\to\rho_c+\rho t/3$, a 1.0\% increase here. For the 10 $\mu$m gap this predicts a resistance shift of 10.8 m$\Omega$; a network resolved in depth gives 10.4 m$\Omega$.

Metal resistance can matter more. Take a metal sheet resistance $R_m=0.1\,\Omega$ per square and a probe of radius $5\,\mu$m at the disc centre. Radial spreading adds about $(R_m/2\pi)\ln(50/5)=0.037\,\Omega$; this is slightly high, because current leaves the metal before the rim, and the power dissipated in the disc metal corresponds to $0.035\,\Omega$. For one probe on an outer ring of width $W=100\,\mu$m and mean radius $\bar r$, the current at angle $\theta$ from the probe is $(I/2)(1-\theta/\pi)$ on each side. Dividing the dissipated power by $I^2$ gives
\begin{equation}
\Delta R=2\frac{R_m\bar r}{W}\int_0^\pi
\frac14\left(1-\frac\theta\pi\right)^2d\theta
=\frac{\pi R_m\bar r}{6W}.
\end{equation}
This is $0.058\,\Omega$ for the 10 $\mu$m gap. It is only a rough estimate: it assumes that current enters the ring evenly around its circumference and fills its whole width, and it omits crowding at the probe, although $W$ is close to $\bar r$. Including both metal terms raises the fitted $\rho_c$ to $1.08\times10^{-5}\,\Omega\,\mathrm{cm^2}$; the omitted crowding at the outer probe raises it further. Two-dimensional flow in the same ring, with a probe of radius $5\,\mu$m placed 15 to 85 $\mu$m from the inner edge, gives $0.075$ to $0.106\,\Omega$ for the 10 $\mu$m gap and a fitted $\rho_c$ of about $1.10$ to $1.13\times10^{-5}\,\Omega\,\mathrm{cm^2}$. These terms assume that the probe carrying the current also senses the voltage. With a separate sense probe at mid-width, the ring term depends on its position: it is about $0.002\,\Omega$ a quarter turn from the current probe and $-0.019\,\Omega$ opposite it. In a separate comparison, the edge of the outer metal lies $0.2\,\mu$m further out than drawn in every device, while the fit uses the drawn radii; this gives $1.07\times10^{-5}\,\Omega\,\mathrm{cm^2}$. The finite width of this ring is negligible for current transfer, since $2e^{-2W/L}$ is of order $10^{-31}$.

At a test current of 0.1 mA, the voltage across the inner interface at its edge is 0.12 mV, against $kT/e=25.9$ mV. This supports a linear treatment if the interface characteristic varies on a voltage scale no smaller than $kT/e$. With substrate conductivity $\kappa=35$ W/(m K), the heating scale $I^2R/(\kappa r_1)$ is $3\times10^{-5}$ K. Ambient temperature is a different matter: if mobility fell as $T^{-1.5}$ while $\rho_c$ and $n$ stayed fixed, the 10 $\mu$m device would reach $8.1\,\Omega$ at 400 K. That power law describes phonon scattering and overstates the change for this layer. With effective mass $0.2m_e$ the conduction-band density of states is $2.2\times10^{18}\,\mathrm{cm^{-3}}$, so the layer is degenerate, and a mobility of 200 cm$^2$/Vs is limited mainly by charged defects, whose scattering depends weakly on temperature. A rough combination of such scattering with a lattice mobility of 1000 to 1500 cm$^2$/Vs at 300 K gives 5.6 to $6.3\,\Omega$ at 400 K. A real $\rho_c$ may change too, so a value extracted at 300 K should not be carried to another operating temperature without a new measurement. The numerical output lists the individual resistances and fits.

\section*{Table of computed values}
\begin{verbatim}
electron density 5.0e+18 cm^-3
mobility 200 cm2/Vs, layer 0.50 um
contact resistivity 1.00e-05 ohm cm2
resistivity 6.242e-03 ohm cm
sheet resistance 124.83 ohm/sq
transfer length L 2.8304 um
r1 50 um, r2 60 um
r1/L 17.666, r2/L 21.199
I0/I1 at r1/L 1.02958
K0/K1 at r2/L 0.97721
gap part 3.6222 ohm
inner contact 1.1579 ohm
outer contact 0.9158 ohm
exact total 5.69597 ohm
resistor network total 5.69599 ohm
large-radius law 5.68407 ohm
exact minus law 0.01191 ohm
second-order term 0.00973 ohm
largest further error 0.00394 ohm
straight-strip formula 6.2227 ohm
disc current within L of edge 64.3 %
small disc (r1=2, r2=3, L=3 um; sheets 100, 50 ohm/sq):
  exact 49.783, network 49.783 ohm
  large-radius law 26.348 ohm
gap 5 um: exact 4.0485 ohm, law 4.0406 ohm
gap 10 um: exact 5.6960 ohm, law 5.6841 ohm
gap 20 um: exact 8.6302 ohm, law 8.6127 ohm
gap 30 um: exact 11.1864 ohm, law 11.1652 ohm
gap 40 um: exact 13.4508 ohm, law 13.4272 ohm
log fit: sheet 125.04 ohm/sq, L 2.8328 um
log fit: rho_c 1.003e-05 ohm cm2
line fit: L 5.519 um
line fit: rho_c 2.569e-05 ohm cm2
Rk = Rs/2: fitted rho_c / true rho_c 0.5035
vertical flow: network shift 10.43 mohm
vertical flow: estimated shift 10.83 mohm
vertical flow: rho*t/3 over rho_c 1.04 %
barrier 0.5 V, relative permittivity 9.5
depletion width 10.2 nm
depletion: Rk/Rs 1.0209
depletion: fitted rho_c 1.024e-05 ohm cm2
metal sheet 0.10 ohm/sq, probe radius 5 um
metal: inner 0.0366 ohm
metal: outer, 10 um gap 0.0576 ohm
metal: fitted rho_c 1.081e-05 ohm cm2
outer metal width 100 um: relative rise of outer term 4.1e-31
gap 0.2 um too wide: fitted rho_c 1.072e-05 ohm cm2
test current 0.10 mA
inner edge voltage 0.1158 mV
kT/q at 300 K 25.85 mV
self-heating, 35 W/(m K) substrate 3.3e-05 K
400 K, mobility as T^-1.5, same rho_c: total 8.147 ohm
\end{verbatim}
